# Travel time to the Poole-Frenkel saddle and the choice of permittivity: verification in Python

```python
# Result under test: in a silica-like oxide at 1 MV/cm a thermally emitted
# electron, if not scattered, reaches the Poole-Frenkel saddle in less than any
# polar optical-phonon period, yet the phase omega*t of the stiff mode is
# above 1, so neither the high-frequency nor the static permittivity is exact.
# Potential energy: V(r) = -C/(eps r) - F r, with C = e^2/(4 pi eps0).
# Units inside: eV, nm, fs; F in V/nm; mass in eV fs^2/nm^2.
# excess = energy above the saddle; TO, LO = transverse, longitudinal quanta.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HBAR = sc.hbar / sc.e * 1e15
KB = sc.k / sc.e
M0 = sc.m_e * 1e12 / sc.e

# Rough silica-like inputs
field = 0.1
temperature = 300.0
mass_ratio = 0.5
eps_inf = 2.1
TO = np.array([0.055, 0.130])
LO = np.array([0.063, 0.153])
mobility_cm = 20.0
breakdown_MVcm = 10.0
core = 0.2
mass = mass_ratio * M0
kT = KB * temperature


def saddle_distance(F, eps):
    return np.sqrt(C / (eps * F))


def shape_integral(a):
    # y = 1 - r/r_s = sqrt(a) sinh(s) resolves the slow region at the saddle
    root = np.sqrt(a)

    def integrand(s):
        y = root * np.sinh(s)
        c = np.cosh(s)
        return np.sqrt(max(0.0, 1 - y)) * c / np.sqrt(c * c - root * np.sinh(s))
    return quad(integrand, 0, np.arcsinh(1 / root), limit=200)[0]


def travel_time(F, eps, excess):
    rs = saddle_distance(F, eps)
    return np.sqrt(mass * rs / (2 * F)) * shape_integral(excess / (F * rs))


def potential(r):
    return -C / (eps_inf * r) - field * r


# Saddle and lowering against direct maximization of the potential
r_s = saddle_distance(field, eps_inf)
top = minimize_scalar(lambda r: -potential(r), bounds=(0.3, 20),
                      method="bounded", options={"xatol": 1e-9})
assert abs(top.x / r_s - 1) < 1e-5
lowering_inf = 2 * field * r_s
assert abs(-potential(top.x) - lowering_inf) < 1e-9

# Mean excess energy of the thermal flux, from the velocity distribution
v_unit = np.sqrt(kT / mass)
weight = quad(lambda v: v * np.exp(-v * v / 2), 0, 15)[0]
energy = quad(lambda v: v * v * v / 2 * np.exp(-v * v / 2), 0, 15)[0]
mean_excess = energy / weight * mass * v_unit**2
assert abs(mean_excess / kT - 1) < 1e-8

# Travel time against Newton's equation (outside core) plus quadrature inside
t_fly = travel_time(field, eps_inf, kT)
total_energy = -top.fun * 1.0 + kT


def speed(r):
    return np.sqrt(2 * (total_energy - potential(r)) / mass)


t_core = quad(lambda r: 1 / speed(r), 0, core)[0]


def newton(t, y):
    return [y[1], (-C / (eps_inf * y[0]**2) + field) / mass]


def reach(t, y):
    return y[0] - top.x


reach.terminal = True
path = solve_ivp(newton, (0, 200), [core, speed(core)], events=reach,
                 rtol=1e-10, atol=1e-12)
t_newton = t_core + path.t_events[0][0]
assert abs(t_newton / t_fly - 1) < 1e-5

# Small-excess formula, including its square-root term


def shape_small(a):
    return 0.5 * np.log(1 / a) + 3 * np.log(2) - 2 + np.sqrt(a)


assert abs(shape_integral(1e-6) - shape_small(1e-6)) < 5e-5
a_ex = kT / (field * r_s)
t_unit = np.sqrt(mass * r_s / (2 * field))
t_const = r_s / np.sqrt(2 * kT / mass)
assert t_const > t_fly

# Flux average for motion on the axis; excess = kT w^2 softens the logarithm at zero excess
t_mean = quad(lambda w: 2 * w * np.exp(-w * w)
              * travel_time(field, eps_inf, kT * w * w), 1e-6, 6,
              limit=200)[0]

# Two-mode permittivity: residues of 1/eps and of eps
A, B = TO**2, LO**2
eps_s = eps_inf * np.prod(B / A)
c = np.array([(B[j] - A[j]) * (A[1-j] - B[j]) / (B[1-j] - B[j])
              / (eps_inf * B[j]) for j in (0, 1)])
S = np.array([eps_inf * (B[j] - A[j]) * (B[1-j] - A[j])
              / ((A[1-j] - A[j]) * A[j]) for j in (0, 1)])
assert abs(eps_inf + S.sum() - eps_s) < 1e-10
w_LO, w_TO = LO / HBAR, TO / HBAR


def inverse_eps(t):
    return 1 / eps_inf - np.sum(c * (1 - np.cos(w_LO * t)))


# Screening after a charge step, against driven transverse oscillators


def oscillators(t, y):
    E = (1 - y[0] - y[1]) / eps_inf
    acc = w_TO**2 * (S * E - y[:2])
    return [y[2], y[3], acc[0], acc[1]]


lattice = solve_ivp(oscillators, (0, 80), [0, 0, 0, 0], rtol=1e-10,
                    atol=1e-12, dense_output=True)


def field_ode(t):
    y = lattice.sol(t)
    return (1 - y[0] - y[1]) / eps_inf


for t in (3.0, t_fly, 25.0, 70.0):
    assert abs(field_ode(t) - inverse_eps(t)) < 1e-6
phase = w_LO * t_fly
avg_inverse = 1 / eps_inf - np.sum(c * (1 - np.sin(phase) / phase))
avg_ode = quad(field_ode, 0, t_fly)[0] / t_fly
assert abs(avg_inverse - avg_ode) < 1e-6
span = 1 / eps_inf - 1 / eps_s
share_avg = (1 / eps_inf - avg_inverse) / span
share_end = (1 / eps_inf - inverse_eps(t_fly)) / span

# The verdict
period_TO = 2 * np.pi / w_TO
period_LO = 2 * np.pi / w_LO
assert max(t_fly, t_mean) < min(period_TO.min(), period_LO.min())
assert phase[1] > 1
assert 0.2 < share_avg < 0.8
r_static = saddle_distance(field, eps_s)
lowering_s = 2 * field * r_static
t_static = travel_time(field, eps_s, kT)
assert 0.5 < t_static / t_fly < 2
slow_excess = brentq(lambda x: travel_time(field, eps_inf, x)
                     - period_LO[1], 1e-9, kT)
slow_share = 1 - np.exp(-slow_excess / kT)
fast_field = brentq(lambda F: w_LO[1] * travel_time(F, eps_inf, kT) - 0.5,
                    0.1, 20)

# Equilibrium lattice: cross term of free energy is -g1 g2/K (static value)


def lattice_free_energy(g, K=1.0):
    z = quad(lambda q: np.exp(-(K * q * q / 2 - g * q) / kT), -3, 3,
             points=[0, g / K], limit=200)[0]
    return -kT * np.log(z)


g1, g2 = 0.25, -0.15
cross = (lattice_free_energy(g1 + g2) - lattice_free_energy(g1)
         - lattice_free_energy(g2) + lattice_free_energy(0.0))
assert abs(cross + g1 * g2) < 1e-8

# Neglected effects: tunnelling through the parabolic top of the barrier
w_top = np.sqrt(2 * field / (mass * r_s))
h = 1e-3
curvature = (potential(r_s + h) - 2 * potential(r_s)
             + potential(r_s - h)) / h**2
assert abs(-curvature / (mass * w_top**2) - 1) < 1e-4
u = HBAR * w_top / kT
assert u < 2 * np.pi
tunnel = (u / 2) / np.sin(u / 2)
tunnel_num = quad(lambda x: np.exp(-x) / (1 + np.exp(-2 * np.pi * x / u)),
                  -60, 60, points=[0], limit=400)[0]
assert abs(tunnel_num / tunnel - 1) < 1e-5

# Electron's own lattice cloud: second-order polaron shift
kin = HBAR**2 / (2 * mass)
polaron = np.sum(C * c / 2 * np.sqrt(LO / kin))
polaron_num = sum(quad(lambda k: C * c[j] * LO[j] / np.pi
                       / (LO[j] + kin * k * k), 0, np.inf)[0]
                  for j in (0, 1))
assert abs(polaron_num / polaron - 1) < 1e-7

# Collisions, overlap of centres, higher temperature
mobility = 0.1 * mobility_cm
tau = mobility * mass
free_path = tau * r_s / t_fly
t_diff = r_s**2 / (2 * mobility * kT)
density_limit = 1e21 / (2 * r_s)**3
t_hot = travel_time(field, eps_inf, KB * 400.0)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Field", 10 * field, "MV/cm")
show("Temperature", temperature, "K")
show("Thermal energy kT", 1e3 * kT, "meV", 4)
show("Band mass (rough)", mass_ratio, "m0")
show("High-frequency permittivity (rough)", eps_inf)
show("Static permittivity from phonon quanta", eps_s)
for j, name in enumerate(("soft", "stiff")):
    show(f"TO quantum, {name} mode (rough)", 1e3 * TO[j], "meV")
    show(f"LO quantum, {name} mode (rough)", 1e3 * LO[j], "meV")
    show(f"TO period, {name} mode", period_TO[j], "fs")
    show(f"LO period, {name} mode", period_LO[j], "fs")
show("Saddle distance, high-frequency", r_s, "nm")
show("Saddle distance, static", r_static, "nm")
show("Barrier lowering, high-frequency", lowering_inf, "eV")
show("Barrier lowering, static", lowering_s, "eV")
show("Ratio of Boltzmann factors of the two limits",
     np.exp((lowering_inf - lowering_s) / kT), "", 2)
show("Energy F*r_s, high-frequency", field * r_s, "eV")
show("Ratio a = kT/(F*r_s)", a_ex)
show("Time unit sqrt(m r_s/(2F))", t_unit, "fs")
show("Shape integral I(a)", shape_integral(a_ex))
show("Shape integral, small-a formula", shape_small(a_ex))
show("Travel time, excess kT", t_fly, "fs")
show("Travel time from Newton's equation", t_newton, "fs")
show("Travel time, on-axis flux average", t_mean, "fs")
show("Travel time, constant thermal speed", t_const, "fs")
show("Travel time with static permittivity", t_static, "fs")
show("Travel time over stiff LO period", t_fly / period_LO[1])
show("Travel time over soft LO period", t_fly / period_LO[0])
show("Phase of soft LO mode at arrival", phase[0], "rad")
show("Phase of stiff LO mode at arrival", phase[1], "rad")
show("Residue c of soft mode", c[0])
show("Residue c of stiff mode", c[1])
show("Share of lattice screening, flight average", 100 * share_avg, "%")
show("Share of lattice screening at arrival", 100 * share_end, "%")
show("Permittivity from flight-averaged 1/eps", 1 / avg_inverse)
show("On-axis escapers slower than stiff LO period", 100 * slow_share, "%", 2)
show("Field for stiff-mode phase 0.5", 10 * fast_field, "MV/cm", 2)
show("Breakdown field (rough)", breakdown_MVcm, "MV/cm")
show("Mobility (rough)", mobility_cm, "cm2/Vs")
show("Momentum relaxation time", tau, "fs", 2)
show("Free path at mean flight speed", free_path, "nm", 2)
show("Force-free diffusion time over r_s", t_diff, "fs", 2)
show("Barrier-top quantum", 1e3 * HBAR * w_top, "meV")
show("Tunnelling factor along the axis, parabolic top", tunnel, "", 2)
show("Energy blur hbar/t", 1e3 * HBAR / t_fly, "meV", 2)
show("Polaron shift, weak coupling", polaron, "eV", 2)
show("Time inside 0.2 nm core over travel time", 100 * t_core / t_fly,
     "%", 2)
show("Density where saddle spheres touch", density_limit, "cm^-3", 2)
show("Travel time at 400 K", t_hot, "fs")
print("all good")
```

Running it gives:

```
Field: 1 MV/cm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Band mass (rough): 0.5 m0
High-frequency permittivity (rough): 2.1
Static permittivity from phonon quanta: 3.82
TO quantum, soft mode (rough): 55 meV
LO quantum, soft mode (rough): 63 meV
TO period, soft mode: 75.2 fs
LO period, soft mode: 65.6 fs
TO quantum, stiff mode (rough): 130 meV
LO quantum, stiff mode (rough): 153 meV
TO period, stiff mode: 31.8 fs
LO period, stiff mode: 27 fs
Saddle distance, high-frequency: 2.62 nm
Saddle distance, static: 1.94 nm
Barrier lowering, high-frequency: 0.524 eV
Barrier lowering, static: 0.388 eV
Ratio of Boltzmann factors of the two limits: 1.9e+02
Energy F*r_s, high-frequency: 0.262 eV
Ratio a = kT/(F*r_s): 0.0987
Time unit sqrt(m r_s/(2F)): 6.1 fs
Shape integral I(a): 1.5
Shape integral, small-a formula: 1.55
Travel time, excess kT: 9.13 fs
Travel time from Newton's equation: 9.13 fs
Travel time, on-axis flux average: 10.7 fs
Travel time, constant thermal speed: 19.4 fs
Travel time with static permittivity: 7.27 fs
Travel time over stiff LO period: 0.338
Travel time over soft LO period: 0.139
Phase of soft LO mode at arrival: 0.874 rad
Phase of stiff LO mode at arrival: 2.12 rad
Residue c of soft mode: 0.0753
Residue c of stiff mode: 0.139
Share of lattice screening, flight average: 43.2 %
Share of lattice screening at arrival: 111 %
Permittivity from flight-averaged 1/eps: 2.61
On-axis escapers slower than stiff LO period: 0.17 %
Field for stiff-mode phase 0.5: 9.9 MV/cm
Breakdown field (rough): 10 MV/cm
Mobility (rough): 20 cm2/Vs
Momentum relaxation time: 5.7 fs
Free path at mean flight speed: 1.6 nm
Force-free diffusion time over r_s: 66 fs
Barrier-top quantum: 108 meV
Tunnelling factor along the axis, parabolic top: 2.4
Energy blur hbar/t: 72 meV
Polaron shift, weak coupling: 0.19 eV
Time inside 0.2 nm core over travel time: 0.98 %
Density where saddle spheres touch: 7e+18 cm^-3
Travel time at 400 K: 8.46 fs
all good
```
